Why the beryllium ground state needs both 2s² and 2p²

**A case that can be seen through**

Take a nucleus of very large charge Z with four electrons and ignore relativity. Two electrons fill 1s. The other two go into the n = 2 shell, where a bare Coulomb field gives 2s and 2p the same energy. Without electron repulsion, 1s²2s² and 1s²2p² are therefore degenerate, and nothing favours either.

Repulsion, however weak beside the nuclear attraction, must then do two jobs at once. It separates the two configurations and it mixes them. Both effects are of first order in the same interaction, so their ratio does not vanish as Z grows. To see this, write the Hamiltonian in rydbergs with lengths in units of a₀/Z:

H = Z² [ Σᵢ(−∇ᵢ² − 2/rᵢ) + (1/Z) Σᵢ<ⱼ 2/rᵢⱼ ].

The first sum gives both configurations the same energy. The second contributes Z²·(1/Z) = Z to the gap and to the coupling alike. The ground state thus keeps a finite share of 2p² in this limit. Beryllium, with Z = 4, has a larger share still.

**The coupling**

Let P(r) denote r times a normalized radial function. Slater integrals are taken undivided, with the rydberg factor 2 included:

Rᵏ[f,g] = 2∬ (r<ᵏ/r>ᵏ⁺¹) f(r₁)g(r₂) dr₁dr₂,
Fᵏ(a,b) = Rᵏ[Pₐ²,P_b²],  Gᵏ(a,b) = Rᵏ[PₐP_b,PₐP_b].

Repulsion conserves total L, spin and parity. The 1S state 2s² can therefore mix with the 1S state of 2p², but not with its 3P or 1D states, nor with the odd configuration 2s2p.

The 1S state of 2p² is (xx + yy + zz)/√3 times the spin singlet. Each real p function has angular part √3 nᵢ/√(4π), where n is the unit direction vector. With x = n₁·n₂ = cos γ, the angular function is

(1/√3)·3x/(4π) = √3 x/(4π).

For 2s² it is 1/(4π). Angular matrix elements thus become averages over x, uniform between −1 and 1. The repulsion has the expansion

2/r₁₂ = 2 Σₖ (r<ᵏ/r>ᵏ⁺¹) Pₖ(x).

Since x = P₁(x), Legendre orthogonality leaves k = 1, with angular factor √3⟨x²⟩ = √3/3. Hence

V = G¹(2s,2p)/√3.

One-electron terms do not contribute, because the configurations differ in two orbitals. The same holds for the closed core, whose repulsion acts on each outer electron separately.

**The gap**

For the diagonal energy of 2p² the angular factor is 3⟨x²Pₖ⟩. It equals 1 for k = 0. For k = 2, use x² = (1 + 2P₂)/3 and ⟨P₂²⟩ = 1/5, which give 3·(2/3)·(1/5) = 2/5. The outer pair therefore repels with energy F⁰(2p,2p) + (2/5)F²(2p,2p), against F⁰(2s,2s) for 2s².

Let h_s and h_p be the energies of one outer electron in the field of the nucleus and the 1s² core, kinetic energy included. With common orbitals the gap is

D = 2(h_p − h_s) + F⁰(2p,2p) + (2/5)F²(2p,2p) − F⁰(2s,2s).

This is a difference of configuration energies, not a spectroscopic interval.

**The mixing**

Measured from the 2s² energy, the Hamiltonian matrix has diagonal elements 0 and D and off-diagonal element V. Its eigenvalues satisfy E(E − D) = V², so the lower one is

E = ½[D − √(D² + 4V²)].

The derivative of the matrix with respect to D is the projector on 2p². By the Hellmann–Feynman theorem, the weight of 2p² is

w = dE/dD = ½[1 − D/√(D² + 4V²)].

For V much smaller than D this tends to (V/D)², and the lowering −E tends to V²/D. For D → 0 the weight becomes one half.

The first row of the eigenvalue equation gives c_p/c_s = E/V. With the phases above V is positive, so this ratio is negative. The pair function is proportional to

P₂ₛ(r₁)P₂ₛ(r₂) − |c_p/c_s| √3 cos γ P₂ₚ(r₁)P₂ₚ(r₂).

When both electrons lie outside the 2s node, the amplitude is larger at γ = 180° than at γ = 0. The mixing makes the electrons more likely to be on opposite sides of the nucleus than on the same side, a preference that a product of s orbitals cannot describe.

**The large-Z numbers worked out**

In scaled lengths the hydrogenic functions are

P₁ₛ = 2r e^(−r),  P₂ₛ = (r − r²/2)e^(−r/2)/√2,  P₂ₚ = r²e^(−r/2)/√24.

All integrals below are in Ry and carry a factor Z. When f = g, the two orderings of r₁ and r₂ contribute equally, so

Rᵏ[f,f] = 4∫₀^∞ sᵏf(s) [∫ₛ^∞ r⁻ᵏ⁻¹f(r)dr] ds.

For G¹(2s,2p), f = (r³ − r⁴/2)e^(−r)/√48. The bracket is

(1/√48)[(s + 1) − (s² + 2s + 2)/2]e^(−s) = −s²e^(−s)/(2√48).

With ∫₀^∞ sⁿe^(−2s)ds = n!/2ⁿ⁺¹,

G¹ = (1/12)∫(s⁷/4 − s⁶/2)e^(−2s)ds = (1/12)(315/64 − 45/16) = 45/256.

Hence V/Z = 45/(256√3) = 0.1015 Ry. The same procedure gives the outer-pair integrals:

F⁰(2p,2p) = (1/144)∫s⁴(s³ + 3s² + 6s + 6)e^(−2s)ds = 93/256,
F²(2p,2p) = (1/144)∫s⁶(s + 1)e^(−2s)ds = 45/256,
F⁰(2s,2s) = ∫(s⁷/16 − 5s⁶/16 + 5s⁵/8 − 5s⁴/8 + s²/2)e^(−2s)ds = 77/256.

Their part of the gap is (93 + 18 − 77)/256 = 17/128.

For the core, one 1s electron produces the potential energy

u(r) = 2/r − 2e^(−2r)(1 + 1/r).

Both n = 2 orbitals have ⟨1/r⟩ = 1/4, so they differ through the penetration term:

F⁰(1s,2s) = 1/2 − ∫(r − 3r³/4 + r⁴/4)e^(−3r)dr = 1/2 − 13/162 = 34/81,
F⁰(1s,2p) = 1/2 − (1/12)∫(r⁴ + r³)e^(−3r)dr = 1/2 − 7/486 = 118/243.

For 2s exchange, f = √2(r² − r³/2)e^(−3r/2), whose integral from 0 to r is √2r³e^(−3r/2)/3. For 2p exchange, f = r³e^(−3r/2)/√6. Thus

G⁰(1s,2s) = (8/3)∫(r⁴ − r⁵/2)e^(−3r)dr = 32/729,
G¹(1s,2p) = (2/3)∫s⁴(2s/3 + 4/9)e^(−3s)ds = 224/2187.

An outer electron meets two core electrons, one of them with its own spin. For 2p the exchange is G¹/3, the factor being the angular average 3⟨n₁ᵢn₂ᵢ(n₁·n₂)⟩ = 1/3. The core repulsion is therefore

2s: 68/81 − 32/729 = 5220/6561,
2p: 236/243 − 224/6561 = 6148/6561.

Two outer electrons double the difference, giving

D/Z = 1856/6561 + 17/128 = 349105/839808 = 0.4157 Ry.

So V/D = 0.244 and w = 5.07 percent. Diagonalizing the outer pair in numerical hydrogenic orbitals, with no 1S combination assumed, gives the same weight to the digits quoted.

**Why 2p² is special**

Configurations of the same symmetry outside n = 2 can also be coupled by a repulsion of order Z, but their gap is of order Z². For 3p² the leading gap is 2(1/4 − 1/9)Z² = 5Z²/18 Ry. Its amplitude falls as 1/Z and its weight as 1/Z².

A calculation with 3s and 3p added confirms the contrast. From Z = 100 to Z = 200 the weight of configurations containing 3s or 3p drops from about 0.055 to 0.013 percent, a factor of 4.15 before rounding. The leading law gives 4; higher orders in 1/Z remain. Nearly all of this weight belongs to configurations with only one electron promoted, such as 2s3s, whose gap is also of order Z². Meanwhile the 2p² weight stays at 5.1 percent.

**How large it is in beryllium**

At finite Z the orbitals must be optimized for the mixed state. The numbers here come from a nonrelativistic CASSCF calculation with two electrons in 2s and the three 2p orbitals, an optimized 1s² core, and a finite Gaussian basis of s and p functions. For beryllium,

V = 0.46926/√3 = 0.2709 Ry,
2(h_p − h_s) = 2(−1.0282 + 1.3138) = 0.5712 Ry,
F⁰(2p,2p) + (2/5)F²(2p,2p) − F⁰(2s,2s) = 0.7252 + 0.1425 − 0.7032 = 0.1644 Ry (from unrounded values),
D = 0.7356 Ry.

The coupling is thus 37 percent of the gap: comparable in order of magnitude, not equal to it. The square root √(D² + 4V²) is 0.9136 Ry, and

w = ½(1 − 0.7356/0.9136) = 0.097.

About one part in ten of this two-configuration state is 2p². The energy lies 0.0876 Ry, or 1.19 eV, below Hartree–Fock. The two-by-two root itself is 0.0890 Ry below the 2s² energy in the shared orbitals. The difference of 0.0014 Ry is the cost, for 2s² alone, of using orbitals optimized for the mixture.

**Along the isoelectronic series**

Z | V (Ry) | D (Ry) | V/D | 2p² weight (%)
4 | 0.271 | 0.736 | 0.368 | 9.74
5 | 0.392 | 1.174 | 0.334 | 8.41
6 | 0.506 | 1.610 | 0.314 | 7.67
10 | 0.940 | 3.334 | 0.282 | 6.44
20 | 1.977 | 7.562 | 0.262 | 5.69
40 | 4.020 | 15.924 | 0.252 | 5.37

The last digit of the heavier rows depends on the basis: in larger s,p bases D moves by about 0.003 Ry at Z = 40 and by less than 0.001 Ry at Z = 10 and 20, and the weights by up to 0.002 percentage points, while the beryllium values are unchanged to the digits shown.

The weight falls towards its limit, not towards zero. If w = w∞ + a/Z + b/Z², then 2w(40) − w(20) removes the a/Z term. From unrounded weights it gives 5.04 percent, against 5.07 from the exact integrals; the same combination for Z = 80 and 160 gives 5.07.

The table also shows why the light members mix more. In beryllium V/Z is 0.068 Ry, two thirds of its limiting value, while D/Z is 0.184 Ry, less than half of its own. Both are reduced at low Z, but the gap is reduced more.

The energy gained does not level off. Its limiting slope is ½[√(0.4157² + 4·0.1015²) − 0.4157] = 0.0235 Ry per unit of Z; the computed average slope between Z = 20 and 40 is 0.0236 Ry per unit of Z. Orbital changes of order 1/Z alter an optimized energy by order Z²·(1/Z)², a constant, and so leave the slope unchanged.

**What to do about it**

Use 2s² and 2p² together as the reference, with all three p orbitals active. A single p orbital would spoil spherical symmetry and reduce the coupling from G¹/√3 to G¹/3. Optimize 2p in the mixed state; an unoccupied Hartree–Fock orbital is not determined by its role in this pair.

Do not treat the mixing by lowest-order perturbation theory. In beryllium (V/D)² is 13.6 percent, about 40 percent above the two-by-two weight. The estimate V²/D = 0.0998 Ry exceeds the corresponding root by about 12 percent. For the weight, the next term explains the direction of the error: w = (V/D)² − 3(V/D)⁴ + …

This advice concerns the zeroth-order description only. A method that starts from 2s² may still succeed if it determines the 2p² amplitude without assuming it small. Conversely, two configurations are not the whole answer: correlation within the core, correlation between core and outer electrons, and the remaining correlation of the outer pair must still be included.

The large-Z limit is a limit of the nonrelativistic model. Spin–orbit coupling in 2p scales as Z⟨r⁻³⟩, hence as Z⁴, while D grows as Z. For highly charged ions it eventually overtakes the gap, and a relativistic treatment must replace the pure 1S pair used here. Spin-free relativistic terms also scale as Z⁴ and act sooner, because they lower 2s relative to 2p and so widen D at first order. Included alone in the one-electron Hamiltonian, without spin–orbit coupling, they reduce the weight from 6.44 to about 6.36 percent at Z = 10, from 5.69 to about 5.0 at Z = 20 and from 5.37 to about 2.1 at Z = 40, but change it by less than 0.01 in beryllium. The rows from about Z = 10 upward show the approach to the model's limit, not predictions for real ions. Further values are in the numerical output below.

Computed values

```
Beryllium, Z = 4, two-configuration optimized orbitals
  h_s, 2s energy in core field: -1.31380 Ry
  h_p, 2p energy in core field: -1.02823 Ry
  F0(2s,2s): 0.70323 Ry
  F0(2p,2p): 0.72517 Ry
  F2(2p,2p): 0.35626 Ry
  G1(2s,2p): 0.46926 Ry
  coupling V = G1/sqrt(3): 0.27093 Ry
  diagonal gap D: 0.73559 Ry
  Hartree-Fock total energy: -29.14590 Ry
  two-configuration total energy: -29.23354 Ry
  energy lowering: 0.08764 Ry
  energy lowering: 1.192 eV
  one-electron part of gap 2(h_p-h_s): 0.57115 Ry
  repulsion part of gap: 0.16444 Ry
  V/D: 0.3683 (dimensionless)
  2p^2 weight: 9.74 percent
  weak-coupling estimate (V/D)^2: 13.57 percent
Isoelectronic series
  Z   G1/Ry    V/Ry     D/Ry     V/D     weight/%  lowering/Ry
  4   0.4693   0.2709   0.7356  0.3683    9.743    0.08764
  5   0.6784   0.3917   1.1737  0.3337    8.412    0.11759
  6   0.8766   0.5061   1.6096  0.3144    7.673    0.14491
  8   1.2573   0.7259   2.4754  0.2932    6.870    0.19627
 10   1.6273   0.9395   3.3336  0.2818    6.443    0.24571
 20   3.4250   1.9774   7.5615  0.2615    5.694    0.48511
 40   6.9620   4.0195  15.9236  0.2524    5.366    0.95635
Large-Z nonrelativistic limit
  G1/Z: 45/256 = 0.175781 Ry
  V/Z: 0.101487 Ry
  D/Z: 349105/839808 = 0.415696 Ry
  V/D: 0.24414 (dimensionless)
  2p^2 weight from exact integrals: 5.070 percent
  weight from hydrogenic diagonalization: 5.072 percent
  weight extrapolated from Z=20,40: 5.037 percent
  lowering per unit Z, exact integrals: 0.02345 Ry
  lowering per unit Z, from Z=20,40: 0.02356 Ry
Hydrogenic n=2 plus 3s,3p calculation
  Z=100: outside n=2 0.054495 percent; 2p^2 5.091 percent
  Z=200: outside n=2 0.013136 percent; 2p^2 5.067 percent
  outside-weight ratio, Z=100 to Z=200: 4.149
```
